# Does regrowth of a preamorphized layer stop transient boron diffusion?: a program that tests the result

```python
"""
RESULT UNDER TEST
Regrowth of a preamorphized layer (0 < y < interface) removes the excess
interstitials inside it, but the releasable dose Q beyond the interface
still broadens boron at depth x0 < interface by
    variance gain = 2 * D_B * Q * x0 / (D_I * C_I)
after full release, for a perfect surface sink and no bulk traps.
D_B: equilibrium boron diffusivity; D_I: interstitial diffusivity;
C_I: equilibrium interstitial concentration; S: interstitial
concentration divided by C_I; kappa = D_B * Q / (D_I * C_I), a length.
Internal units: nm and s. Transport parameters are rough, rounded values
for illustration. At 1123 K, D_I*C_I is about nine times below common
fits for silicon; with those fits the added rms width would be about
5 nm instead of the 15 nm found here.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.stats import norm

K_B = constants.k / constants.e          # eV/K
CM = 1.0e7                               # nm in one cm

# ---------------- inputs ----------------
temperature = 1123.0                     # K
anneal_time = 120.0                      # s
release_time = 20.0                      # s
interface = 100.0                        # nm
boron_depth = 40.0                       # nm
boron_sigma = 3.0                        # nm
boron_dose = 1.0e11                      # cm^-2
total_excess = 2.0e13                    # cm^-2, before regrowth
damage_mean, damage_sigma = 60.0, 30.0   # nm
E_B, E_IC, E_I = 3.5, 4.9, 1.8           # eV


def transport(T):
    """Boron diffusivity, D_I*C_I and D_I in cm-based units."""
    beta = 1.0 / (K_B * T)
    return (0.8 * np.exp(-E_B * beta), 1.0e25 * np.exp(-E_IC * beta),
            50.0 * np.exp(-E_I * beta))


db_cm, dc_cm, di_cm = transport(temperature)
D_B = db_cm * CM**2                      # nm^2/s
DC = dc_cm / CM                          # 1/(nm s)
D_I = di_cm * CM**2                      # nm^2/s
C_I = DC / D_I                           # nm^-3
Q_total = total_excess / CM**2           # nm^-2
norm_positive = norm.sf(0.0, damage_mean, damage_sigma)


def cumulative_full(y):
    """Excess dose between the surface and depth y before regrowth."""
    return Q_total * (norm.cdf(y, damage_mean, damage_sigma)
                      - norm.cdf(0.0, damage_mean, damage_sigma)) / norm_positive


def cumulative_regrown(y):
    """The same after everything above the interface has been removed."""
    return cumulative_full(np.maximum(y, interface)) - cumulative_full(interface)


Q = Q_total - cumulative_full(interface)
kappa = D_B * Q / DC


def cumulative_deep(y):
    """The surviving dose moved to one plane at 250 nm."""
    return Q * (np.asarray(y) >= 250.0)


def cumulative_none(y):
    return np.zeros_like(y)


def exponential_release(t):
    return 1.0 - np.exp(-t / release_time)


def uniform_release(t):
    return min(t / 30.0, 1.0)


def simulate(cumulative, released=exponential_release, dx=0.5, dt=0.1,
             surface_length=1.0e-6):
    """Coupled interstitial and boron diffusion in a wafer-deep domain."""
    nodes = list(np.arange(0.0, 300.0 + dx / 2, dx))
    gap = dx
    while nodes[-1] < 5.0e5:
        gap *= 1.1
        nodes.append(nodes[-1] + gap)
    x = np.array(nodes)
    gaps = np.diff(x)
    faces = np.concatenate(([0.0], (x[1:] + x[:-1]) / 2, [x[-1]]))
    h = np.diff(faces)
    source = np.diff(cumulative(faces)) / h / C_I
    up = 1.0 / (h[:-1] * gaps)           # coupling of node i to i+1
    low = 1.0 / (h[1:] * gaps)           # coupling of node i+1 to i
    out = np.zeros_like(x)
    out[:-1] += up
    out[1:] += low
    mat_i = np.zeros((3, x.size))
    mat_i[0, 1:] = -dt * D_I * up
    mat_i[1] = 1.0 + dt * D_I * out
    mat_i[1, 0] += dt * D_I / (h[0] * surface_length)
    mat_i[2, :-1] = -dt * D_I * low
    boron = np.exp(-0.5 * ((x - boron_depth) / boron_sigma)**2)
    boron /= np.sum(h * boron)

    def moments(c):
        w = h * c
        mean = np.sum(w * x) / np.sum(w)
        return mean, np.sum(w * (x - mean)**2) / np.sum(w)

    def depth99(c):
        return np.interp(0.99, np.cumsum(h * c), faces[1:])

    start_var, start99 = moments(boron)[1], depth99(boron)
    excess = np.zeros_like(x)
    probe = int(np.argmin(abs(x - boron_depth)))
    exposure, s_probe = 0.0, None
    mat_b = np.zeros((3, x.size))
    for n in range(int(round(anneal_time / dt))):
        t0, t1 = n * dt, (n + 1) * dt
        rhs = excess + source * (released(t1) - released(t0))
        excess = solve_banded((1, 1), mat_i, rhs)
        s = 1.0 + excess
        mat_b[0, 1:] = -dt * D_B * up * s[1:]
        mat_b[1] = 1.0 + dt * D_B * out * s
        mat_b[2, :-1] = -dt * D_B * low * s[:-1]
        boron = solve_banded((1, 1), mat_b, boron)
        exposure += dt * excess[probe]
        if abs(t1 - release_time) < dt / 2:
            s_probe = s[probe]
    mean, var = moments(boron)
    return dict(mean=mean, var=var, gain=var - start_var, exposure=exposure,
                s=s_probe, start99=start99, end99=depth99(boron),
                mass=np.sum(h * boron))


def close(a, b, rel):
    return abs(a - b) <= rel * abs(b)


# ---- time quadrature of the absorbing-surface Green function (D = 1) ----
def green_exposure(x, d, trap_length=np.inf):
    u = np.linspace(-12.0, 45.0, 12001)
    t = np.exp(u)
    f = (t * np.exp(-(x - d)**2 / (4 * t)) / np.sqrt(4 * np.pi * t)
         * -np.expm1(-x * d / t) * np.exp(-t / trap_length**2))
    return np.sum(f) * (u[1] - u[0])


green_error = 0.0
for x, d in [(0.4, 1.2), (0.4, 2.5), (2.0, 1.2)]:
    value = green_exposure(x, d)
    green_error = max(green_error, abs(value / min(x, d) - 1))
    for L in (0.7, 3.0):
        formula = L * np.exp(-max(x, d) / L) * np.sinh(min(x, d) / L)
        value = green_exposure(x, d, L)
        green_error = max(green_error, abs(value / formula - 1))
assert green_error < 1e-6

# ---- coupled simulations against the derived formulas ----
fraction = exponential_release(anneal_time)
equilibrium_gain = 2 * D_B * anneal_time
transient_gain = 2 * kappa * boron_depth * fraction
predicted_gain = equilibrium_gain + transient_gain

base = simulate(cumulative_regrown)
coarse = simulate(cumulative_regrown, dx=1.0, dt=0.2)
control = simulate(cumulative_none)
deep = simulate(cumulative_deep)
pulse = simulate(cumulative_regrown, released=uniform_release)
full = simulate(cumulative_full)
leaky = simulate(cumulative_regrown, surface_length=10.0)

assert close(base["mass"], 1.0, 1e-8)
assert close(base["gain"], predicted_gain, 0.015)
assert close(control["gain"], equilibrium_gain, 0.01)
assert close(deep["gain"], predicted_gain, 0.015)
assert close(pulse["gain"], equilibrium_gain + 2 * kappa * boron_depth, 0.015)
assert abs(base["mean"] - boron_depth) < 0.1 * kappa
assert close(coarse["gain"], base["gain"], 0.01)

exposure_after = Q * boron_depth / DC
assert close(base["exposure"], exposure_after * fraction, 0.01)
assert close(leaky["exposure"],
             Q * (boron_depth + 10.0) / DC * fraction, 0.01)
s_formula = 1 + Q * boron_depth * np.exp(-1.0) / (DC * release_time)
assert close(base["s"], s_formula, 0.02)


def damage_density(y):
    return Q_total * norm.pdf(y, damage_mean, damage_sigma) / norm_positive


exposure_before = (quad(lambda y: y * damage_density(y), 0, boron_depth)[0]
                   + boron_depth * (Q_total - cumulative_full(boron_depth))) / DC
assert close(full["exposure"], exposure_before * fraction, 0.01)
removed_dose = 1 - Q / Q_total
removed_exposure = 1 - exposure_after / exposure_before
assert removed_exposure < removed_dose

# ---- random kick-out events: rate follows S at the starting site ----
rng = np.random.default_rng(7)
walk = {}
for hop in (3.0, 6.0):                   # nm, scale of the excursion
    steps, atoms = 200, 100000
    pos = np.full(atoms, boron_depth)
    for _ in range(steps):
        chance = kappa * pos / hop**2 / steps
        moved = np.flatnonzero(rng.random(atoms) < chance)
        pos[moved] += rng.laplace(0.0, hop, moved.size)
        np.maximum(pos, 0.0, out=pos)
    walk[hop] = (pos.mean(), pos.var())
    assert abs(pos.mean() - boron_depth) < 0.15 * kappa
    assert close(pos.var(), 2 * kappa * boron_depth, 0.04)

# ---- sizes of neglected effects ----
regrowth_speed = 3.0e8 * np.exp(-2.7 / (K_B * temperature)) * CM   # nm/s
regrowth_time = interface / regrowth_speed
n_i = 4.0e16 * temperature**1.5 * np.exp(-0.6 / (K_B * temperature))
peak = boron_dose / (np.sqrt(2 * np.pi) * boron_sigma / CM)
ratio = peak / n_i
hole_ratio = ratio / 2 + np.sqrt(1 + ratio**2 / 4)
pair_load = db_cm * peak / dc_cm
mean_source = quad(lambda y: y * damage_density(y), interface, 400)[0] / Q
s_start = 1 + Q * boron_depth / (DC * release_time)
s_source = 1 + Q * mean_source / (DC * release_time)


def trap_factor(L):
    """Exposure with bulk traps divided by exposure without them."""
    weight = quad(lambda y: damage_density(y) * np.exp(-y / L),
                  interface, 400)[0] / Q
    return L * np.sinh(boron_depth / L) / boron_depth * weight


def show(label, value, unit="", fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("Temperature", temperature, "K")
show("Anneal time", anneal_time, "s")
show("Release time constant", release_time, "s")
show("Original interface depth", interface, "nm")
show("Boron marker depth", boron_depth, "nm")
show("Boron marker initial rms width", boron_sigma, "nm")
show("Boron marker dose", boron_dose, "cm^-2")
show("Excess profile mean", damage_mean, "nm")
show("Excess profile width parameter", damage_sigma, "nm")
show("Boron activation energy", E_B, "eV")
show("D_I*C_I activation energy", E_IC, "eV")
show("Boron equilibrium diffusivity", db_cm, "cm2/s")
show("Interstitial diffusivity", di_cm, "cm2/s")
show("Product D_I*C_I", dc_cm, "cm^-1 s^-1")
show("Releasable excess before regrowth", total_excess, "cm^-2")
show("Excess surviving beyond interface", Q * CM**2, "cm^-2")
show("Mean depth of surviving excess", mean_source, "nm")
show("Excess dose removed by regrowth", 100 * removed_dose, "%")
show("Boron exposure removed", 100 * removed_exposure, "%")
show("Equivalent equilibrium time, full release", exposure_after, "s")
show("Length kappa", kappa, "nm")
show("Released fraction at end", fraction, "", ".5f")
show("S at boron, start, quasi-steady", s_start)
show("S at mean source depth, upper estimate", s_source)
show("S at boron at 20 s, formula", s_formula)
show("S at boron at 20 s, simulation", base["s"])
show("Variance gain, equilibrium part", equilibrium_gain, "nm^2")
show("Variance gain, transient part", transient_gain, "nm^2")
show("Variance gain, total formula", predicted_gain, "nm^2")
show("Variance gain, simulation", base["gain"], "nm^2")
show("Variance gain, source at 250 nm", deep["gain"], "nm^2")
show("Variance gain, uniform 30 s release", pulse["gain"], "nm^2")
show("Variance gain, no surviving excess", control["gain"], "nm^2")
show("Grid and time-step shift of gain", coarse["gain"] - base["gain"], "nm^2", ".2g")
show("Final rms width, surviving excess", np.sqrt(base["var"]), "nm")
show("Final rms width, no excess", np.sqrt(control["var"]), "nm")
show("Final mean depth, simulation", base["mean"], "nm")
show("99% boron depth, initial", base["start99"], "nm")
show("99% boron depth, no excess", control["end99"], "nm")
show("99% boron depth, surviving excess", base["end99"], "nm")
for hop, (mean, var) in walk.items():
    print(f"Kick-out length {hop:.0f} nm: mean {mean:.2f} nm, "
          f"variance {var:.1f} nm^2")
show("Kick-out theory variance, full release", 2 * kappa * boron_depth, "nm^2")
show("Largest relative Green-function error", green_error, "", ".1e")
for T in (1023.0, 1223.0):
    db, dc, _ = transport(T)
    spread = np.sqrt(2 * db / dc * Q * CM**2 * boron_depth * CM)
    show(f"Added rms at {T:.0f} K, full release", spread, "nm")
show("Added rms at 1123 K, full release", np.sqrt(2 * kappa * boron_depth), "nm")
show("Regrowth time", regrowth_time, "s")
show("Exposure factor, 10 nm surface length", leaky["exposure"] / base["exposure"])
show("Exposure factor, 1000 nm trap length", trap_factor(1000.0))
show("Exposure factor, 100 nm trap length", trap_factor(100.0))
show("Initial hole density / intrinsic density", hole_ratio)
show("Initial peak boron/interstitial transport", pair_load)
show("Boron density where that ratio is one", dc_cm / db_cm, "cm^-3")
show("Vacancy supply scale 1/S at boron, start", 1 / s_start)
show("Kick-out events per atom, 3 nm length", kappa * boron_depth / 9.0)
print("ALL CHECKS PASSED")
```

Output:

```
Temperature: 1123 K
Anneal time: 120 s
Release time constant: 20 s
Original interface depth: 100 nm
Boron marker depth: 40 nm
Boron marker initial rms width: 3 nm
Boron marker dose: 1e+11 cm^-2
Excess profile mean: 60 nm
Excess profile width parameter: 30 nm
Boron activation energy: 3.5 eV
D_I*C_I activation energy: 4.9 eV
Boron equilibrium diffusivity: 1.57e-16 cm2/s
Interstitial diffusivity: 4.178e-07 cm2/s
Product D_I*C_I: 1023 cm^-1 s^-1
Releasable excess before regrowth: 2e+13 cm^-2
Excess surviving beyond interface: 1.867e+12 cm^-2
Mean depth of surviving excess: 113.9 nm
Excess dose removed by regrowth: 90.67 %
Boron exposure removed: 89.79 %
Equivalent equilibrium time, full release: 7299 s
Length kappa: 2.865 nm
Released fraction at end: 0.99752
S at boron, start, quasi-steady: 365.9
S at mean source depth, upper estimate: 1041
S at boron at 20 s, formula: 135.3
S at boron at 20 s, simulation: 135.7
Variance gain, equilibrium part: 3.768 nm^2
Variance gain, transient part: 228.6 nm^2
Variance gain, total formula: 232.4 nm^2
Variance gain, simulation: 232.1 nm^2
Variance gain, source at 250 nm: 231.8 nm^2
Variance gain, uniform 30 s release: 232.7 nm^2
Variance gain, no surviving excess: 3.768 nm^2
Grid and time-step shift of gain: -0.00081 nm^2
Final rms width, surviving excess: 15.53 nm
Final rms width, no excess: 3.573 nm
Final mean depth, simulation: 40 nm
99% boron depth, initial: 47 nm
99% boron depth, no excess: 48.32 nm
99% boron depth, surviving excess: 82.34 nm
Kick-out length 3 nm: mean 40.08 nm, variance 226.7 nm^2
Kick-out length 6 nm: mean 40.10 nm, variance 227.4 nm^2
Kick-out theory variance, full release: 229.2 nm^2
Largest relative Green-function error: 2.4e-10
Added rms at 1023 K, full release: 30.7 nm
Added rms at 1223 K, full release: 8.379 nm
Added rms at 1123 K, full release: 15.14 nm
Regrowth time: 0.04364 s
Exposure factor, 10 nm surface length: 1.25
Exposure factor, 1000 nm trap length: 0.8926
Exposure factor, 100 nm trap length: 0.3309
Initial hole density / intrinsic density: 1.022
Initial peak boron/interstitial transport: 0.02041
Boron density where that ratio is one: 6.517e+18 cm^-3
Vacancy supply scale 1/S at boron, start: 0.002733
Kick-out events per atom, 3 nm length: 12.73
ALL CHECKS PASSED
```
